# k-Mesh spacing and the Wannier–Mott exciton binding energy in GaAs: a numerical check

```python
# Result under test: 1s binding of a Wannier-Mott exciton on a k-point mesh,
#   E_b/Ry* = 1 - (xi - D) x/pi^2 + x^3/(2 pi^2)   for small x,
# x  = exciton radius a* times (k-volume per mesh point)^(1/3)
# D  = strength given to the singular q=0 cell (0: dropped; sphere average; xi)
# xi = integral minus lattice sum of 1/q^2, for unit volume per mesh point.
# The mesh is the Gamma-centred N x N x N mesh of an fcc crystal: a bcc lattice,
# whose points have three even or three odd integer coordinates.
# Energies inside the solver are in Ry*, wave vectors in 1/a*.
import math
import numpy as np
from scipy.fft import dctn, idctn
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

PI = math.pi
GRID = 4 ** (-1 / 3)      # integer-coordinate step for unit volume per point


def same_parity(i, j, k):
    return (i % 2 == j % 2) & (j % 2 == k % 2)


def solve_mesh(x, n, radius=None):
    """Lowest state with the q=0 term dropped: (binding, number of points).
    Even symmetry in each coordinate reduces the mesh to one octant."""
    step = x * GRID
    i, j, k = np.meshgrid(*[np.arange(n + 1)] * 3, indexing="ij")
    k2_all = step**2 * (i**2 + j**2 + k**2)
    use = same_parity(i, j, k)
    if radius is not None:
        use &= k2_all <= radius**2
    copies = (2.0 ** ((i > 0) * 1 + (j > 0) * 1 + (k > 0) * 1))[use]
    root, k2 = np.sqrt(copies), k2_all[use]
    a, b, c = np.meshgrid(*[np.arange(2 * n + 1)] * 3, indexing="ij")
    d2 = (a**2 + b**2 + c**2).astype(float)
    d2[0, 0, 0] = np.inf                       # q=0 term dropped
    kernel = dctn(x**3 / (PI**2 * step**2 * d2), type=1)

    def hamiltonian(v):
        padded = np.zeros((2 * n + 1,) * 3)
        padded[: n + 1, : n + 1, : n + 1][use] = v / root
        conv = idctn(dctn(padded, type=1) * kernel, type=1)
        return k2 * v - root * conv[: n + 1, : n + 1, : n + 1][use]

    v = root / (k2 + 1) ** 2
    v /= np.linalg.norm(v)
    basis, images = [], []
    for _ in range(60):
        basis.append(v)
        images.append(hamiltonian(v))
        B, H = np.array(basis), np.array(images)
        small = B @ H.T
        values, vectors = np.linalg.eigh((small + small.T) / 2)
        energy, coef = values[0], vectors[:, 0]
        residual = coef @ H - energy * (coef @ B)
        if np.linalg.norm(residual) < 2e-5:
            return -energy, int(round(copies.sum()))
        v = residual / (k2 + max(-energy, 0.05))
        for _ in range(2):
            v = v - B.T @ (B @ v)
        v /= np.linalg.norm(v)
    raise RuntimeError("eigenvalue iteration did not converge")


def binding_dropped(x):
    """Binding with q=0 dropped; cutoff error removed as 1/cutoff^3."""
    n1, n2 = (24, 40) if x < 0.7 else (16, 28)
    w1, w2 = (n1 + 0.5) ** 3, (n2 + 0.5) ** 3
    return (w2 * solve_mesh(x, n2)[0] - w1 * solve_mesh(x, n1)[0]) / (w2 - w1)


# ---- lattice constants of the bcc mesh, unit volume per point
m = np.arange(-50, 51)
I, J, K = np.meshgrid(m, m, m, indexing="ij")
norm2 = I**2 + J**2 + K**2
q2 = GRID**2 * norm2[same_parity(I, J, K) & (norm2 > 0)]
s = 0.5
xi = 2 * PI**1.5 / math.sqrt(s) + s - np.sum(np.exp(-s * q2) / q2)
Q = 30.0                                      # independent damping window
inside = q2[q2 < Q**2]
window_integral = 4 * PI * Q * quad(lambda t: (1 - t * t) ** 4, 0, 1)[0]
xi_window = window_integral - np.sum((1 - inside / Q**2) ** 4 / inside)
assert abs(xi - xi_window) < 0.01             # window error is of order 4/Q^2
D_sphere = 4 * PI * (3 / (4 * PI)) ** (1 / 3)
plateau = np.sum(q2**-3.0) / PI**4

# ---- fast solver against a dense matrix on a small mesh
m = np.arange(-4, 5)
I, J, K = np.meshgrid(m, m, m, indexing="ij")
ok = same_parity(I, J, K)
points = GRID * np.stack([I[ok], J[ok], K[ok]], axis=1)     # x = 1
dist2 = np.sum((points[:, None] - points[None]) ** 2, axis=2)
np.fill_diagonal(dist2, np.inf)
dense = np.diag(np.sum(points**2, axis=1)) - 1 / (PI**2 * dist2)
assert abs(-np.linalg.eigvalsh(dense)[0] - solve_mesh(1.0, 4)[0]) < 1e-7

# ---- coarse-mesh plateau; the next order is smaller by about 1/x
coarse = binding_dropped(50.0)
assert abs(coarse / plateau - 1) < 0.05

# ---- GaAs, rough typical parameters
a_nm, m_e, gamma1, gamma2 = 0.565, 0.067, 7.0, 2.1
eps_el, eps_static, gap_eV, phonon_meV = 10.9, 12.9, 1.5, 36.0
RY = 1e3 * pc["Rydberg constant times hc in eV"][0]
A0 = 1e9 * pc["Bohr radius"][0]
KB = 1e3 * pc["Boltzmann constant in eV/K"][0]


def exciton(inverse_hole_mass, eps):
    mu = 1 / (1 / m_e + inverse_hole_mass)
    return mu, RY * mu / eps**2, A0 * eps / mu


mu, ry, radius = exciton(gamma1, eps_el)
xN = 2 * PI * 4 ** (1 / 3) * radius / a_nm    # x = xN / N

print(f"xi (bcc mesh) = {xi:.4f}; by other window = {xi_window:.4f}")
print(f"D (sphere average) = {D_sphere:.4f}")
print(f"linear coefficient, dropped = {xi / PI**2:.4f}")
print(f"linear coefficient, averaged = {(xi - D_sphere) / PI**2:.4f}")
print(f"cubic coefficient = {1 / (2 * PI**2):.4f}")
print(f"coarse plateau = {plateau:.4f} Ry*; solver at x=50: {coarse:.4f} Ry*")
print(f"GaAs inputs (rough): a = {a_nm} nm, m_e = {m_e} m0")
print(f"  gamma1 = {gamma1}, gamma2 = {gamma2}, gap = {gap_eV} eV")
print(f"  eps electronic = {eps_el}, eps static = {eps_static}")
print(f"reduced mass = {mu:.4f} m0")
print(f"Ry* = {ry:.2f} meV, a* = {radius:.2f} nm, 1/a* = {1/radius:.4f} 1/nm")
print(f"x = {xN:.1f} / N")
print("Binding in meV: q=0 dropped, sphere-averaged, fully corrected")
table = {}
for N in (60, 100, 150, 220, 300, 400, 560):
    x = xN / N
    low = binding_dropped(x)
    table[N] = (x, low, low + D_sphere * x / PI**2, low + xi * x / PI**2)
    print(f"  N={N:4d} x={x:.3f}: " +
          ", ".join(f"{ry * e:.2f}" for e in table[N][1:]))

# ---- the small-x law, including its cubic term, against the eigenvalues
for N in (400, 560):
    x, low = table[N][:2]
    cubic = x**3 / (2 * PI**2)
    law = 1 - xi * x / PI**2 + cubic
    print(f"law, q=0 dropped, N={N}: {ry * law:.3f} meV; "
          f"solver {ry * low:.3f} meV")
    assert abs(low - law) < 0.3 * cubic       # overlap and cutoff remainders
# ---- coarse meshes fail in both directions; from N=60 to N=100 the low value
# moves little on the scale of Ry*, but by nearly a fifth of itself
assert table[100][1] < 0.3 and table[100][3] > 1.5
assert abs(table[60][1] - table[100][1]) < 0.05

# ---- mesh for 5 percent accuracy
tol = 0.05


def law_error(x, D):
    return -(xi - D) * x / PI**2 + x**3 / (2 * PI**2)


x_drop = brentq(lambda x: law_error(x, 0) + tol, 1e-4, 0.5)
x_avg = brentq(lambda x: law_error(x, D_sphere) + tol, 1e-4, 0.8)
direct = binding_dropped(x_avg) + D_sphere * x_avg / PI**2
assert abs(direct - (1 - tol)) < 3e-3
x_cor = brentq(lambda x: binding_dropped(x) + xi * x / PI**2 - 1 - tol,
               0.6, 1.2, xtol=2e-3)
print(f"Mesh for {100 * tol:.0f}% accuracy of the binding:")
for name, x in (("dropped (from law)", x_drop), ("sphere-averaged", x_avg),
                ("fully corrected", x_cor)):
    N = math.ceil(xN / x)
    print(f"  {name}: x = {x:.3f}, N = {N}, N^3 = {N**3:.2e}, "
          f"spacing {x / radius:.4f} 1/nm")

# ---- patch around Gamma on the fully corrected mesh
patch = 6.0
patch_binding, patch_points = solve_mesh(x_cor, 16, patch)
loss = binding_dropped(x_cor) - patch_binding
assert 0 < loss < 0.05
print(f"patch radius = {patch:.0f}/a* = {patch / radius:.3f} 1/nm, "
      f"points = {patch_points}")
print(f"patch cutoff loss = {100 * loss:.2f}% of Ry*, "
      f"pair energy at edge = {ry * patch**2:.0f} meV")

# ---- effects left out of the model
_, ry_s, radius_s = exciton(gamma1, eps_static)
print(f"static lattice screening: Ry* = {ry_s:.2f} meV, a* = {radius_s:.2f} nm,"
      f" corrected N = {math.ceil(xN / x_cor * radius_s / radius)}")
print(f"phonon energy (rough) / Ry* = {phonon_meV / ry:.1f}")
for name, inv in (("heavy", gamma1 - 2 * gamma2), ("light", gamma1 + 2 * gamma2)):
    _, e, r = exciton(inv, eps_el)
    print(f"{name} hole along [100] only: Ry* = {e:.2f} meV, a* = {r:.2f} nm")
k4 = quad(lambda k: 32 / PI * k**6 / (1 + k * k) ** 4, 0, np.inf)[0]
nonpar = k4 * (mu / m_e) ** 2 * ry / (1e3 * gap_eV)
print(f"<k^4> = {k4:.3f} / a*^4; lowest-order nonparabolicity (an overestimate): {100 * nonpar:.2f}%")
print(f"thermal energy: {KB * 10:.2f} meV at 10 K, {KB * 300:.1f} meV at 300 K")
for N in (20, 60):
    nearest = ry * (xN / N) ** 2 * q2.min()
    print(f"pair energy at nearest mesh point, N={N}: {nearest:.0f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
xi (bcc mesh) = 9.0738; by other window = 9.0694
D (sphere average) = 7.7956
linear coefficient, dropped = 0.9194
linear coefficient, averaged = 0.1295
cubic coefficient = 0.0507
coarse plateau = 0.0745 Ry*; solver at x=50: 0.0756 Ry*
GaAs inputs (rough): a = 0.565 nm, m_e = 0.067 m0
  gamma1 = 7.0, gamma2 = 2.1, gap = 1.5 eV
  eps electronic = 10.9, eps static = 12.9
reduced mass = 0.0456 m0
Ry* = 5.22 meV, a* = 12.65 nm, 1/a* = 0.0791 1/nm
x = 223.3 / N
Binding in meV: q=0 dropped, sphere-averaged, fully corrected
  N=  60 x=3.721: 0.48, 15.83, 18.35
  N= 100 x=2.233: 0.57, 9.78, 11.29
  N= 150 x=1.488: 0.73, 6.87, 7.88
  N= 220 x=1.015: 1.14, 5.32, 6.01
  N= 300 x=0.744: 1.83, 4.90, 5.40
  N= 400 x=0.558: 2.59, 4.90, 5.27
  N= 560 x=0.399: 3.32, 4.97, 5.24
law, q=0 dropped, N=400: 2.589 meV; solver 2.593 meV
law, q=0 dropped, N=560: 3.325 meV; solver 3.325 meV
Mesh for 5% accuracy of the binding:
  dropped (from law): x = 0.054, N = 4105, N^3 = 6.92e+10, spacing 0.0043 1/nm
  sphere-averaged: x = 0.414, N = 540, N^3 = 1.57e+08, spacing 0.0327 1/nm
  fully corrected: x = 0.801, N = 279, N^3 = 2.17e+07, spacing 0.0634 1/nm
patch radius = 6/a* = 0.474 1/nm, points = 1807
patch cutoff loss = 1.00% of Ry*, pair energy at edge = 188 meV
static lattice screening: Ry* = 3.73 meV, a* = 14.97 nm, corrected N = 330
phonon energy (rough) / Ry* = 6.9
heavy hole along [100] only: Ry* = 6.46 meV, a* = 10.22 nm
light hole along [100] only: Ry* = 4.38 meV, a* = 15.07 nm
<k^4> = 5.000 / a*^4; lowest-order nonparabolicity (an overestimate): 0.81%
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
pair energy at nearest mesh point, N=20: 775 meV
pair energy at nearest mesh point, N=60: 86 meV
ALL CHECKS PASSED
```
